# Wafer bow from one-sided grinding damage

A ground face carries a thin layer of damaged crystal that tries to take up more area than the crystal beneath it. I want the bow this layer produces in a free wafer, and its course as polishing takes the layer away. The claim to be derived is

$$
b=\frac{3N(1-\nu)D^2}{4Eh^2},
$$

where $N$ is the biaxial force per length of the layer, $D$ the wafer diameter, $h$ its thickness, $E$ Young's modulus and $\nu$ Poisson's ratio.

## Premises and conventions

**Geometry.** The wafer is a disc of uniform thickness $h$. I put $z=0$ at mid-thickness and let $z$ increase towards the damaged face, which lies at $z=+h/2$. The other face lies at $z=-h/2$.

**Elasticity.** The response is linear and isotropic in the plane of the wafer, with in-plane constants $E>0$ and $0<\nu<1$. They are the same in the damaged layer and in the crystal below. The compiled entry of 2001 lists Moissanite-4H in space group 186, which is hexagonal. A linear elastic tensor with a sixfold axis is isotropic about that axis, so the undamaged crystal of a wafer cut perpendicular to the $c$ axis is isotropic in the plane, and I take such a cut.

**Damage.** The damage is an in-plane misfit strain $g(z)\ge 0$, equal in all in-plane directions and the same at every place on the face. It is the strain that a slice at height $z$ would adopt if it were cut free. It vanishes below a depth $t$ from the damaged face. Without it the wafer would be flat and free of stress.

**Loads.** The wafer is free: no clamping, no support forces, no weight. The normal stress $\sigma_{zz}$ is zero, which is the plane-stress premise for a thin plate.

**Kinematics.** Lines normal to the mid-plane stay straight and normal to it (Kirchhoff's premise), and strains are linear in the displacements.

**Signs.** $w$ is the displacement of the mid-plane along $+z$. The bow $b$ is the height of the mid-plane at the centre above the plane through its rim. Positive $b$ therefore means that the damaged face is convex. $N$ is counted positive for a layer in compression.

## Step 1: the energy of a bent, damaged wafer

By Kirchhoff's premise the in-plane displacement at height $z$ is that of the mid-plane minus $z$ times the slope of $w$. The total in-plane strain is then linear in $z$:

$$
\varepsilon_{ij}=a_{ij}+k_{ij}z,\qquad k_{ij}=-\frac{\partial^2 w}{\partial x_i\,\partial x_j}.
$$

Here $a_{ij}$ is the strain of the mid-plane. Stress arises from the difference between total strain and misfit strain, so the elastic strains are

$$
e_x=a_{xx}+k_{xx}z-g,\qquad e_y=a_{yy}+k_{yy}z-g,\qquad e_{xy}=a_{xy}+k_{xy}z .
$$

The misfit has no shear part because it is equal in all in-plane directions. In plane stress the energy per volume is

$$
u=\frac{E}{2(1-\nu^2)}\left(e_x^2+e_y^2+2\nu e_xe_y\right)+\frac{E}{1+\nu}\,e_{xy}^2 .
$$

I separate the mean strain $p=(e_x+e_y)/2$ from the difference $q=(e_x-e_y)/2$. Since $e_x^2+e_y^2=2p^2+2q^2$ and $e_xe_y=p^2-q^2$, the first bracket equals $2(1+\nu)p^2+2(1-\nu)q^2$, and

$$
u=\frac{E}{1-\nu}\,p^2+\frac{E}{1+\nu}\left(q^2+e_{xy}^2\right).
$$

This form does most of the work. The misfit $g$ enters $p$ and cancels from $q$, and all three squares have positive coefficients.

## Step 2: why the wafer becomes a spherical cap

A free elastic body in stable equilibrium minimises its elastic energy. I first minimise the energy per area at one place on the wafer, treating the $a_{ij}$ and $k_{ij}$ there as free numbers.

The terms in $q^2$ and $e_{xy}^2$ are smallest when they vanish at every $z$. That requires

$$
a_{xx}=a_{yy}=a,\quad k_{xx}=k_{yy}=k,\quad a_{xy}=k_{xy}=0 .
$$

These choices leave the mean strain free, so they cost nothing in the $p^2$ term. What remains per area is

$$
U(a,k)=M\int_{-h/2}^{h/2}\left(a+kz-g(z)\right)^2dz,\qquad M=\frac{E}{1-\nu}.
$$

$M$ is the biaxial modulus. The minimum of $U$ is a least-squares fit: the wafer adopts the straight line $a+kz$ that lies closest to the misfit profile $g(z)$. Setting the two derivatives to zero gives

$$
\int_{-h/2}^{h/2}(a+kz-g)\,dz=0,\qquad \int_{-h/2}^{h/2}(a+kz-g)\,z\,dz=0 .
$$

Because $\int z\,dz=0$ and $\int z^2dz=h^3/12$ over the thickness, the two conditions decouple:

$$
a=\frac1h\int_{-h/2}^{h/2} g\,dz,\qquad k=\frac{12}{h^3}\int_{-h/2}^{h/2} g\,z\,dz .
$$

I still have to show that the local minima fit together into one displacement field. The profile $g(z)$ is the same everywhere, so $a$ and $k$ are constants over the wafer. The mid-plane displacement $(ax,\,ay)$ together with

$$
w=-\frac{k}{2}\left(x^2+y^2\right)
$$

produces precisely these constants. The local minimum is thus reached at every place at once, and no other admissible field can have a lower total energy. The free rim imposes no displacement condition that could forbid it. In the small-slope description used here, the paraboloid $w$ is a spherical cap of curvature $k$.

## Step 3: from misfit to force per length

Misfit strain is an awkward quantity to quote, so I replace it by a force. Imagine the wafer held flat and unstretched, $a=k=0$. The in-plane stress is then $-Mg(z)$ in both directions, and the compressive force per length carried by the layer is

$$
N=M\int_{-h/2}^{h/2} g\,dz .
$$

This is my definition of $N$: the force in the held wafer, before it relaxes by bending. Let $d$ be the mean depth of the damage below its face, weighted with $g$:

$$
d=\frac{\int (h/2-z)\,g\,dz}{\int g\,dz},\qquad 0\le d\le t .
$$

Then $\int g\,z\,dz=(N/M)(h/2-d)$, and the curvature becomes

$$
k=\frac{6N}{Mh^2}\left(1-\frac{2d}{h}\right)=\frac{6N(1-\nu)}{Eh^2}\left(1-\frac{2d}{h}\right).
$$

## Step 4: from curvature to bow

The centre lies at $r=0$ and the rim at $r=D/2$, so

$$
b=w(0)-w(D/2)=\frac{k}{2}\left(\frac D2\right)^2=\frac{kD^2}{8}.
$$

Inserting the curvature gives the bow for damage of any depth profile:

$$
b=\frac{3N(1-\nu)D^2}{4Eh^2}\left(1-\frac{2d}{h}\right).
$$

Now I let the layer become thin at fixed $N$. Since $d\le t$, the bracket tends to 1 as $t/h\to0$, and

$$
\boxed{\,b=\frac{3N(1-\nu)D^2}{4Eh^2}\,}
$$

The thin-layer formula exceeds the finite-depth result by the fraction $2d/h$ of its own value. For a uniform layer $d=t/2$, so this fraction is $t/h$.

The linear-strain premise also deserves a measure. It drops the stretching term $\tfrac12(\partial w/\partial r)^2$, which on this solution is largest at the rim, where it equals $k^2D^2/8$. The bending strain at a face has magnitude $kh/2$. Their ratio is $kD^2/(4h)=2b/h$, so I apply the formula under the condition $2b/h\ll1$.

## Step 5: a second route, by moments

I can check the prefactor without any energy. A thin layer that wants to expand pushes outward on the wafer with force $N$ per length, at a distance $h/2$ from the mid-plane. The equivalent bending moment per length is $m=Nh/2$, the same about both in-plane axes.

A linear stress $\sigma=12mz/h^3$ carries this moment, because $\int\sigma z\,dz=m$. With equal stress in both directions, the bending strain is

$$
\frac{\sigma-\nu\sigma}{E}=\frac{12(1-\nu)m}{Eh^3}\,z .
$$

The coefficient of $z$ is the curvature. With $m=Nh/2$ it is $6N(1-\nu)/(Eh^2)$, as before. This route also shows where $1-\nu$ comes from: the stress along one axis strains the material along the other in the opposite sense, so each axis bends less than it would under its own moment alone.

## Step 6: what stress is left after bending

The released wafer carries the stress $\sigma(z)=M(a+kz-g)$. The two minimum conditions of Step 2 say that its net force and its net moment vanish, as they must for a free wafer.

For a uniform layer with $g=g_0$ over the depth $t$, the constants are

$$
a=\frac{g_0t}{h},\qquad k=\frac{6g_0t(h-t)}{h^3},\qquad N=Mg_0t .
$$

Integrating $-\sigma$ over the layer gives the compressive force it still carries:

$$
N_{\rm rel}=N\left[1-\frac th-\frac{3t(h-t)^2}{h^3}\right]=N\left[1-\frac{4t}{h}+O\!\left(\frac{t^2}{h^2}\right)\right].
$$

To leading order in $t/h$, then, $N$ may be read as the force in the held or in the released wafer.

The crystal below the layer is stressed too. As $t/h\to0$ at fixed $N$, the stress just under the layer tends to $+4N/h$, a tension. At the opposite face it is

$$
\sigma(-h/2)=-\frac Nh\left(2-\frac{3t}{h}\right),
$$

a compression for a thin layer. The undamaged face is therefore not free of stress, although it contains no damage.

## Step 7: polishing the layer away

Let polishing remove a depth $s$ from the damaged face. I assume that it adds no misfit of its own and leaves the misfit of the remaining material unchanged. The wafer is then a new plate of thickness $h-s$, with its own mid-plane, and Step 2 applies again.

For the uniform layer a thickness $t-s$ remains damaged. Its centre lies at $(h-s)/2-(t-s)/2=(h-t)/2$ above the new mid-plane, so

$$
k(s)=\frac{12}{(h-s)^3}\,g_0(t-s)\,\frac{h-t}{2}=\frac{6g_0(t-s)(h-t)}{(h-s)^3},\qquad 0\le s\le t .
$$

At $s=t$ the curvature is zero. The same holds for any profile, since the integral of $gz$ vanishes once no misfit is left. To see whether the bow falls all the way, I differentiate:

$$
\frac{dk}{ds}=-\frac{6g_0(h-t)(h+2s-3t)}{(h-s)^4}.
$$

For $t<h/3$ this is negative throughout, so the bow decreases steadily to zero.

The condition of one-sided damage matters here. If both faces carry equal layers, $g(z)$ is even, $\int gz\,dz=0$, and the wafer is flat. Polishing the layer off one face then creates the bow of the layer that stays on the other.

In the thin-layer limit the bow also reveals the depth profile. Write $\sigma_0(s)=Mg$ for the compressive stress of the held layer at original depth $s$. The remaining force is $N(s)=\int_s^t\sigma_0(s')\,ds'$, and its derivative is $-\sigma_0(s)$. With $h-s$ replaced by $h$ to leading order, the boxed formula gives

$$
\sigma_0(s)=-\frac{4Eh^2}{3(1-\nu)D^2}\,\frac{db}{ds}.
$$

The slope of bow against removed depth is thus a direct reading of the damage stress at that depth.

## Numerical illustration: a 4H-SiC wafer with one ground face

I take a wafer of diameter $D=$ 150 mm and thickness $h=$ 0.5 mm. The elastic constants are assumed model values, $E=$ 450 GPa and $\nu=$ 0.2. The ground face is modelled by a uniform layer of assumed depth $t=$ 500 nm, with an assumed compressive stress of 200 MPa in the held wafer. The results below belong to this model.

The force per length is stress times depth:

$$
N=\text{100 N/m}.
$$

The thin-layer curvature corresponds to a radius $1/k=$ 234 m, and the boxed formula gives

$$
b=\text{12 µm},
$$

with the ground face convex. The finite depth of the layer lowers this by the fraction $t/h=$ 0.10 percent, to 11.988 µm. The linearity measure is $2b/h=$ 0.048.

After polishing has removed half the layer, the curvature $k(s)$ at $s=t/2$ leaves a bow of 6.003 µm. After it has removed the full 500 nm, the bow of the model wafer is zero.